# Piezoelectric-limited mobility of nondegenerate electrons and its inverse-square-root temperature law: test program

```python
"""
Result under test: the mobility of nondegenerate bulk electrons limited by
unscreened piezoelectric acoustic scattering at high temperature is
    mu = 16 sqrt(2 pi) eps hbar^2 / (3 e K2 m^(3/2) sqrt(k T)).
m: electron mass in the band, eps: static permittivity, K2: direction-averaged
electromechanical coupling, T: temperature, k: Boltzmann constant.
High temperature means k T >> m v^2, with v the sound speed.
Material inputs are rough round values in the regime of wurtzite GaN.
All calculations are in SI units; mobilities are printed in cm2/Vs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma

e, hbar, kB = const.e, const.hbar, const.k
pi = np.pi
mass_ratio, eps_ratio, eps_inf_ratio = 0.20, 9.0, 5.3
m = mass_ratio * const.m_e
eps = eps_ratio * const.epsilon_0
eps_inf = eps_inf_ratio * const.epsilon_0
e33, e31, e15 = 0.7, -0.4, -0.3          # C/m^2
c_long, c_trans, density = 300e9, 100e9, 6100.0
deformation_eV, optical_eV, gap_eV = 8.0, 0.090, 3.4
carriers = 1e22                          # m^-3
T0 = 300.0
v_long, v_trans = np.sqrt(c_long / density), np.sqrt(c_trans / density)


def gauss(lower, upper, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    half = 0.5 * (upper - lower)
    return lower + half * (nodes + 1), half * weights


# Potential of a sound wave: Poisson equation solved by finite differences.
def wave_potential_ratio(periods):
    count, length, amplitude = 801, 1e-7, 1e-13
    x = np.linspace(0, length, count)
    h = x[1] - x[0]
    q = 2 * pi * periods / length
    polarization = e33 * amplitude * q * np.cos(q * x)
    charge = -np.gradient(polarization, h, edge_order=2)
    inner = count - 2
    laplacian = (np.diag(-2 * np.ones(inner)) + np.diag(np.ones(inner - 1), 1)
                 + np.diag(np.ones(inner - 1), -1))
    potential = np.linalg.solve(laplacian, -charge[1:-1] * h**2 / eps)
    return np.max(np.abs(potential)) / (e33 * amplitude / eps)


for periods in (2, 5):
    assert abs(wave_potential_ratio(periods) - 1) < 0.01


# Wurtzite coupling from the full tensor, Voigt order xx yy zz yz xz xy.
tensor = np.array([[0, 0, 0, 0, e15, 0],
                   [0, 0, 0, e15, 0, 0],
                   [e31, e31, e33, 0, 0, 0]])


def effective_constant(direction, polarization):
    a, u = direction, polarization
    strain = np.array([a[0] * u[0], a[1] * u[1], a[2] * u[2],
                       a[1] * u[2] + a[2] * u[1],
                       a[0] * u[2] + a[2] * u[0],
                       a[0] * u[1] + a[1] * u[0]])
    return a @ tensor @ strain


cosines, cos_weights = gauss(-1, 1, 20)
long_sq = trans_sq = silent_sq = 0.0
for c, w in zip(cosines, cos_weights):
    s = np.sqrt(1 - c * c)
    for azimuth in (0.3, 1.4):
        ca, sa = np.cos(azimuth), np.sin(azimuth)
        direction = np.array([s * ca, s * sa, c])
        in_plane = np.array([c * ca, c * sa, -s])
        sideways = np.array([-sa, ca, 0])
        long_sq += w / 4 * effective_constant(direction, direction)**2
        trans_sq += w / 4 * effective_constant(direction, in_plane)**2
        silent_sq += w / 4 * effective_constant(direction, sideways)**2
ex = e31 + 2 * e15
ey = e33 - e31 - e15
long_formula = e33**2 / 7 + 4 * e33 * ex / 35 + 8 * ex**2 / 105
trans_formula = 2 * ey**2 / 35 + 16 * ey * e15 / 105 + 16 * e15**2 / 35
assert abs(long_sq / long_formula - 1) < 1e-10
assert abs(trans_sq / trans_formula - 1) < 1e-10
assert silent_sq < 1e-25
K2_long = long_formula / (eps * c_long)
K2_trans = trans_formula / (eps * c_trans)
K2 = K2_long + K2_trans


def piezo_formula(T):
    return (16 * np.sqrt(2 * pi) * eps * hbar**2
            / (3 * e * K2 * m**1.5 * np.sqrt(kB * T)))


# Elastic golden rule. strength(q) is volume times the squared matrix element,
# summed over absorption and emission where phonons are involved.
angles, angle_weights = gauss(0, pi, 240)
speeds, speed_weights = gauss(0, 7, 160)


def momentum_rate(k, strength):
    k = np.atleast_1d(k)[:, None]
    q = 2 * k * np.sin(angles / 2)
    angular = np.sum(angle_weights * np.sin(angles) * (1 - np.cos(angles))
                     * strength(q), axis=1)
    return m * k[:, 0] * angular / (2 * pi * hbar**3)


def elastic_mobility(T, strength):
    k = speeds * np.sqrt(2 * m * kB * T) / hbar
    tau = 1 / momentum_rate(k, strength)
    mean = np.sum(speed_weights * 2 * speeds**4 * np.exp(-speeds**2) * tau)
    return e / m * mean / gamma(2.5)


def piezo_strength(T, screening=0.0):
    return lambda q: (e**2 * K2 * kB * T / eps
                      * q**2 / (q**2 + screening**2)**2)


tau0 = 2 * pi * eps * hbar**2 * np.sqrt(2 / (m * kB * T0)) / (e**2 * K2)
k_thermal = np.sqrt(2 * m * kB * T0) / hbar
for x in (0.2, 1.0, 4.0):
    rate = momentum_rate(k_thermal * np.sqrt(x), piezo_strength(T0))[0]
    assert abs(rate * tau0 * np.sqrt(x) - 1) < 1e-8
assert abs(elastic_mobility(T0, piezo_strength(T0)) / piezo_formula(T0) - 1) < 1e-7


# Small-angle divergence of the total, unweighted scattering rate.
def total_angle_integral(smallest):
    def integrand(log_angle):
        angle = np.exp(log_angle)
        return angle * np.sin(angle) / (2 * np.sin(angle / 2)**2)
    return quad(integrand, np.log(smallest), np.log(pi))[0]


growth = total_angle_integral(1e-4) - total_angle_integral(1e-2)
assert abs(growth - 2 * np.log(100)) < 1e-3


# Inelastic linearized Boltzmann equation with the full Bose factor.
# Trial functions are the wavevector times powers of kinetic energy.
# Wavevectors are measured in sqrt(2 m k T)/hbar.
def inelastic_mobility(T, v):
    s = v * np.sqrt(m / (2 * kB * T))
    q, wq = gauss(0, 14 + 2 * s, 260)
    r, wr = gauss(0, 6.5, 220)
    q, r = q[:, None], r[None, :]
    before, after = s - q / 2, s + q / 2
    x_before, x_after = r**2 + before**2, r**2 + after**2
    phonons = 1 / np.expm1(2 * s * q)
    weight = (wq[:, None] * wr[None, :] * 2 * r * phonons
              * np.exp(-x_before) / (3 * np.sqrt(pi)))
    powers = np.array([0.0, 0.5, 1.0, 1.5])
    across = [r * (x_after**a - x_before**a) for a in powers]
    along = [after * x_after**a - before * x_before**a for a in powers]
    size = len(powers)
    collision = np.array([[np.sum(weight * (across[i] * across[j]
                                            + along[i] * along[j]))
                           for j in range(size)] for i in range(size)])
    collision *= e**2 * K2 * v * m / (2 * pi * eps * hbar**2)
    drive = (np.sqrt(2 * kB * T / m) / 3
             * gamma(2.5 + powers) / gamma(1.5))
    return e / (kB * T) * drive @ np.linalg.solve(collision, drive)


inelastic_300 = inelastic_mobility(T0, v_long)
assert abs(inelastic_300 / piezo_formula(T0) - 1) < 2e-3
slope_high = np.log(inelastic_mobility(600, v_long)
                    / inelastic_mobility(150, v_long)) / np.log(4)
slope_cold = np.log(inelastic_mobility(1.0, v_long)
                    / inelastic_mobility(0.5, v_long)) / np.log(2)
assert abs(slope_high + 0.5) < 2e-3
assert slope_cold < -0.55
s_test = 0.03
T_test = m * v_long**2 / (2 * kB * s_test**2)
correction_coefficient = ((inelastic_mobility(T_test, v_long)
                           / piezo_formula(T_test) - 1)
                          * kB * T_test / (m * v_long**2))
assert abs(correction_coefficient - 0.25) < 0.025


# Direction dependence: one-function estimate, checked with random collisions.
def coupling(c):
    s2 = 1 - c**2
    longitudinal = c * (e33 * c**2 + ex * s2)
    transverse_sq = s2 * (ey * c**2 + e15 * s2)**2
    return longitudinal**2 / (eps * c_long) + transverse_sq / (eps * c_trans)


K2_axis = 1.5 * np.sum(cos_weights * cosines**2 * coupling(cosines))
K2_plane = 0.75 * np.sum(cos_weights * (1 - cosines**2) * coupling(cosines))
rng = np.random.default_rng(7)
start = rng.normal(size=(400000, 3))
finish = rng.normal(size=(400000, 3))
start /= np.linalg.norm(start, axis=1)[:, None]
finish /= np.linalg.norm(finish, axis=1)[:, None]
transfer = finish - start
cos_q = transfer[:, 2] / np.linalg.norm(transfer, axis=1)
# The tolerance covers the sampling error of the random collisions.
assert abs(3 * np.mean(coupling(cos_q) * cos_q**2) / K2_axis - 1) < 0.015
assert abs(1.5 * np.mean(coupling(cos_q) * (1 - cos_q**2)) / K2_plane - 1) < 0.015


# Competing mechanisms.
def deformation_formula(T):
    energy = deformation_eV * e
    return (2 * np.sqrt(2 * pi) * e * hbar**4 * c_long
            / (3 * m**2.5 * (kB * T)**1.5 * energy**2))


def deformation_strength(T):
    return lambda q: (deformation_eV * e)**2 * kB * T / c_long + 0 * q


assert abs(elastic_mobility(T0, deformation_strength(T0))
           / deformation_formula(T0) - 1) < 1e-7

omega = optical_eV * e / hbar
inverse_eps = 1 / eps_inf - 1 / eps
alpha = e**2 * inverse_eps / (4 * pi * hbar) * np.sqrt(m / (2 * hbar * omega))


def optical_rate(T):
    return 2 * alpha * omega / np.expm1(hbar * omega / (kB * T))


def optical_mobility(T):
    return e / (m * optical_rate(T))


k_slow = 1e-3 * np.sqrt(2 * m * omega / hbar)
k_final = np.sqrt(k_slow**2 + 2 * m * omega / hbar)
q_squared = k_slow**2 + k_final**2 - 2 * k_slow * k_final * np.cos(angles)
occupation = 1 / np.expm1(hbar * omega / (kB * T0))
optical_strength = e**2 * hbar * omega * inverse_eps * occupation / (2 * q_squared)
direct_rate = (m * k_final / (2 * pi * hbar**3)
               * np.sum(angle_weights * np.sin(angles) * optical_strength))
assert abs(direct_rate / optical_rate(T0) - 1) < 1e-4


def screening_wavevector(T):
    return np.sqrt(e**2 * carriers / (eps * kB * T))


def impurity_mobility(T):
    qs = screening_wavevector(T)
    return elastic_mobility(
        T, lambda q: carriers * (e**2 / eps)**2 / (q**2 + qs**2)**2)


def total_mobility(T):
    parts = (piezo_formula(T), deformation_formula(T),
             optical_mobility(T), impurity_mobility(T))
    return 1 / sum(1 / part for part in parts)


T_deformation = brentq(lambda T: piezo_formula(T) - deformation_formula(T), 20, 3000)
T_optical = brentq(lambda T: piezo_formula(T) - optical_mobility(T), 60, 800)
total_slope = np.log(total_mobility(310) / total_mobility(290)) / np.log(310 / 290)


def screening_change(T):
    screened = elastic_mobility(T, piezo_strength(T, screening_wavevector(T)))
    return 100 * (screened / piezo_formula(T) - 1)


# Fermi statistics and band nonparabolicity, each taken alone.
Nc = 2 * (m * kB * T0 / (2 * pi * hbar**2))**1.5


def fermi(x, eta):
    return 1 / (1 + np.exp(x - eta))


def filling(eta):
    return 2 / np.sqrt(pi) * quad(lambda x: np.sqrt(x) * fermi(x, eta), 0, 60)[0]


eta = brentq(lambda value: filling(value) - carriers / Nc, -15, 2)
upper = quad(lambda x: x**2 * fermi(x, eta) * (1 - fermi(x, eta)), 0, 60)[0]
lower = quad(lambda x: x**1.5 * fermi(x, eta) * (1 - fermi(x, eta)), 0, 60)[0]
degeneracy_change = 100 * (upper / lower * gamma(2.5) / gamma(3) - 1)

a = kB * T0 / (gap_eV * e)
band_top = quad(lambda x: (x * (1 + a * x))**2 / (1 + 2 * a * x)**2
                * np.exp(-x), 0, 60)[0]
band_bottom = quad(lambda x: np.sqrt(x * (1 + a * x)) * (1 + 2 * a * x)
                   * np.exp(-x), 0, 60)[0]
nonparabolic_change = 100 * (band_top / band_bottom * gamma(1.5) / gamma(3) - 1)

mu0 = piezo_formula(T0)
print("INPUTS (rough, GaN regime)")
print(f"mass = {mass_ratio:.2f} m_e; static eps_r = {eps_ratio:.1f}")
print(f"high-frequency eps_r = {eps_inf_ratio:.1f}")
print(f"e33, e31, e15 = {e33:.2f}, {e31:.2f}, {e15:.2f} C/m2")
print(f"c_long, c_trans = {c_long/1e9:.0f}, {c_trans/1e9:.0f} GPa")
print(f"density = {density/1000:.2f} g/cm3")
print(f"deformation potential = {deformation_eV:.1f} eV")
print(f"optical phonon = {optical_eV*1000:.0f} meV; gap = {gap_eV:.1f} eV")
print(f"electrons = ionized donors = {carriers/1e6:.1e} cm^-3")
print("PIEZOELECTRIC RESULT")
print(f"sound speeds long, trans = {v_long:.0f}, {v_trans:.0f} m/s")
print(f"<e_long^2>, <e_trans^2> = {long_sq:.4f}, {trans_sq:.4f} C2/m4")
print(f"K2 long, trans, sum = {K2_long:.5f}, {K2_trans:.5f}, {K2:.5f}")
print(f"kT at 300 K = {kB*T0/e*1000:.2f} meV")
print(f"tau0 at 300 K = {tau0*1e12:.3f} ps")
print(f"averaged tau at 300 K = {mu0*m/e*1e12:.3f} ps")
print(f"mobility at 300 K = {mu0*1e4:.0f} cm2/Vs = {mu0:.4f} m2/Vs")
print(f"inelastic Boltzmann at 300 K = {inelastic_300*1e4:.0f} cm2/Vs")
print(f"inelastic/formula - 1 at 300 K = {inelastic_300/mu0-1:.2e}")
print(f"computed exponent, 150-600 K = {slope_high:.4f}")
print(f"computed exponent, 0.5-1 K = {slope_cold:.3f}")
print(f"correction coefficient of m v^2/kT = {correction_coefficient:.4f}")
print(f"m v_long^2/k = {m*v_long**2/kB:.3f} K")
print(f"phonon energy/kT at q=2k_thermal = {2*hbar*v_long*k_thermal/(kB*T0):.3f}")
print("MOBILITIES, cm2/Vs")
print("T(K) piezo deform optical impurity total")
for T in (100, 200, 300, 400):
    values = (piezo_formula(T), deformation_formula(T), optical_mobility(T),
              impurity_mobility(T), total_mobility(T))
    print(f"{T:3d} " + " ".join(f"{value*1e4:.3g}" if value < 100
                                else f"{value*1e4:.2e}" for value in values))
print(f"piezo = deformation at {T_deformation:.0f} K")
print(f"piezo = optical estimate at {T_optical:.0f} K")
print(f"total exponent near 300 K = {total_slope:.2f}")
print("NEGLECTED EFFECTS")
print(f"Frohlich coupling alpha = {alpha:.3f}")
print(f"screening length at 300 K = {1e9/screening_wavevector(T0):.1f} nm")
print(f"screening change at 300 K = {screening_change(300):.2f} %")
print(f"screening change at 100 K = {screening_change(100):.2f} %")
print(f"Nc at 300 K = {Nc/1e6:.2e} cm^-3; n/Nc = {carriers/Nc:.5f}")
print(f"degeneracy change = {degeneracy_change:.3f} %")
print(f"nonparabolic band change = {nonparabolic_change:.2f} %")
print(f"K2 along axis, in plane = {K2_axis:.5f}, {K2_plane:.5f}")
print(f"mobility axis/plane estimate = {K2_plane/K2_axis:.3f}")
print(f"field for piezo drift = v_long: {v_long/mu0/100:.1f} V/cm")
print("done: every assertion held")
```

Printed output:

```
INPUTS (rough, GaN regime)
mass = 0.20 m_e; static eps_r = 9.0
high-frequency eps_r = 5.3
e33, e31, e15 = 0.70, -0.40, -0.30 C/m2
c_long, c_trans = 300, 100 GPa
density = 6.10 g/cm3
deformation potential = 8.0 eV
optical phonon = 90 meV; gap = 3.4 eV
electrons = ionized donors = 1.0e+16 cm^-3
PIEZOELECTRIC RESULT
sound speeds long, trans = 7013, 4049 m/s
<e_long^2>, <e_trans^2> = 0.0662, 0.0891 C2/m4
K2 long, trans, sum = 0.00277, 0.01119, 0.01396
kT at 300 K = 25.85 meV
tau0 at 300 K = 0.800 ps
averaged tau at 300 K = 1.204 ps
mobility at 300 K = 10588 cm2/Vs = 1.0588 m2/Vs
inelastic Boltzmann at 300 K = 10593 cm2/Vs
inelastic/formula - 1 at 300 K = 5.43e-04
computed exponent, 150-600 K = -0.5006
computed exponent, 0.5-1 K = -1.766
correction coefficient of m v^2/kT = 0.2508
m v_long^2/k = 0.649 K
phonon energy/kT at q=2k_thermal = 0.132
MOBILITIES, cm2/Vs
T(K) piezo deform optical impurity total
100 1.83e+04 8.32e+04 2.59e+06 1.31e+04 6.98e+03
200 1.3e+04 2.94e+04 1.39e+04 2.83e+04 4.58e+03
300 1.06e+04 1.6e+04 2.38e+03 4.58e+04 1.67e+03
400 9.17e+03 1.04e+04 951 6.49e+04 786
piezo = deformation at 454 K
piezo = optical estimate at 203 K
total exponent near 300 K = -2.71
NEGLECTED EFFECTS
Frohlich coupling alpha = 0.427
screening length at 300 K = 35.9 nm
screening change at 300 K = 0.94 %
screening change at 100 K = 6.01 %
Nc at 300 K = 2.24e+18 cm^-3; n/Nc = 0.00446
degeneracy change = 0.046 %
nonparabolic band change = -6.92 %
K2 along axis, in plane = 0.02156, 0.01015
mobility axis/plane estimate = 0.471
field for piezo drift = v_long: 66.2 V/cm
done: every assertion held
```
